# Maximum zirconium density from ZrCl4 when retained chlorides are close-packed: test program

```python
"""
Result under test: if ZrCl4 releases two chlorides per metal and the two
retained chlorides are hard coplanar disks of diameter d, the largest areal
density of zirconium is sigma_max = 1/(sqrt(3) d^2).

Symbols: d    = disk diameter (angstrom)
         rho  = areal density of retained chlorides (1/angstrom^2)
         sigma = areal density of zirconium (1/angstrom^2)
A packing is saturated when no further disk fits into it.
"""
import numpy as np
from scipy import constants
from scipy.optimize import linprog
from scipy.spatial import Delaunay, cKDTree

d = 3.5
chlorides_in_precursor = 4
chlorides_released = 2
retained = chlorides_in_precursor - chlorides_released
per_A2_to_per_nm2 = (constants.nano / constants.angstrom) ** 2


def zr_density_formula(diameter):
    return 1.0 / (np.sqrt(3.0) * diameter**2)


sigma_max = zr_density_formula(d)
rho_max = 2.0 / (np.sqrt(3.0) * d**2)


# --- Search over lattice shapes: basis vectors (1, 0) and (x, y) ---
def area_per_disk(x, y):
    """Cell area after scaling the shortest lattice vector to length d."""
    shortest_sq = np.full(np.broadcast(x, y).shape, np.inf)
    for i in range(-4, 5):
        for j in range(-4, 5):
            if (i, j) != (0, 0):
                length_sq = (i + j * x) ** 2 + (j * y) ** 2
                shortest_sq = np.minimum(shortest_sq, length_sq)
    return d**2 * y / shortest_sq


x_mid, y_mid, x_half, y_half = 0.53, 1.2, 0.5, 0.7
for _ in range(35):
    xs = np.linspace(x_mid - x_half, x_mid + x_half, 41)
    ys = np.linspace(y_mid - y_half, y_mid + y_half, 41)
    grid_x, grid_y = np.meshgrid(xs, ys)
    areas = area_per_disk(grid_x, grid_y)
    best = np.unravel_index(np.argmin(areas), areas.shape)
    x_mid, y_mid = grid_x[best], grid_y[best]
    x_half *= 0.6
    y_half *= 0.6
lattice_area = areas[best]
sigma_lattice_search = 1.0 / (retained * lattice_area)
assert abs(sigma_lattice_search / sigma_max - 1) < 1e-5


# --- Random saturated packings, periodic in a square box ---
def periodic_triangles(points, box):
    """Delaunay triangles whose centroid lies in the central box."""
    shifts = [(i * box, j * box) for i in (-1, 0, 1) for j in (-1, 0, 1)]
    tiled = np.vstack([points + np.array(s) for s in shifts])
    corners = tiled[Delaunay(tiled).simplices]
    centroid = corners.mean(axis=1)
    inside = np.all((centroid >= 0) & (centroid < box), axis=1)
    return corners[inside]


def triangle_geometry(corners):
    """Side lengths, areas, circumradii and circumcentres."""
    p, q, r = corners[:, 0], corners[:, 1], corners[:, 2]
    sides = np.stack([np.linalg.norm(q - r, axis=1),
                      np.linalg.norm(r - p, axis=1),
                      np.linalg.norm(p - q, axis=1)], axis=1)
    u, v = q - p, r - p
    cross = u[:, 0] * v[:, 1] - u[:, 1] * v[:, 0]
    uu, vv = (u**2).sum(axis=1), (v**2).sum(axis=1)
    offset = np.stack([v[:, 1] * uu - u[:, 1] * vv,
                       u[:, 0] * vv - v[:, 0] * uu], axis=1)
    offset /= 2 * cross[:, None]
    radius = np.linalg.norm(offset, axis=1)
    return sides, abs(cross) / 2, radius, p + offset


def saturated_packing(rng, box):
    points = [rng.random(2) * box]
    for _ in range(1500):
        trial = rng.random(2) * box
        gap = np.array(points) - trial
        gap -= box * np.round(gap / box)
        if np.min((gap**2).sum(axis=1)) >= d**2:
            points.append(trial)
    points = np.array(points)
    while True:
        geometry = triangle_geometry(periodic_triangles(points, box))
        radius, centre = geometry[2], geometry[3]
        largest = np.argmax(radius)
        if radius[largest] < d:
            return points
        points = np.vstack([points, np.mod(centre[largest], box)])


rng = np.random.default_rng(12)
box = 40.0
random_densities, smallest_areas = [], []
smallest_angle, largest_angle = 180.0, 0.0
for _ in range(6):
    points = saturated_packing(rng, box)
    tree = cKDTree(points, boxsize=box)
    assert tree.query(points, k=2)[0][:, 1].min() >= d - 1e-8
    ticks = (np.arange(300) + 0.5) * box / 300
    probe = np.stack(np.meshgrid(ticks, ticks), axis=-1).reshape(-1, 2)
    assert tree.query(probe)[0].max() < d
    corners = periodic_triangles(points, box)
    sides, areas_tri, radius, _ = triangle_geometry(corners)
    assert len(corners) == 2 * len(points)
    assert abs(areas_tri.sum() / box**2 - 1) < 1e-9
    a, b, c = sides.T
    cosines = np.stack([(b*b + c*c - a*a) / (2*b*c),
                        (c*c + a*a - b*b) / (2*c*a),
                        (a*a + b*b - c*c) / (2*a*b)], axis=1)
    angles = np.degrees(np.arccos(np.clip(cosines, -1, 1)))
    smallest_angle = min(smallest_angle, angles.min())
    largest_angle = max(largest_angle, angles.max())
    smallest_areas.append(areas_tri.min())
    random_densities.append(len(points) / box**2)
triangle_bound = np.sqrt(3.0) / 4 * d**2
assert smallest_angle > 30 - 1e-6
assert largest_angle < 120 + 1e-6
assert min(smallest_areas) >= triangle_bound - 1e-7
assert max(random_densities) <= rho_max

# --- Explicit paired arrangement in a periodic rectangle ---
n_columns, n_rows = 12, 12
row_step = np.sqrt(3.0) / 2 * d
rectangle = np.array([n_columns * d, n_rows * row_step])
chlorides, metals = [], []
for row in range(n_rows):
    for column in range(0, n_columns, 2):
        left = np.array([(column + row / 2) * d, row * row_step])
        right = left + np.array([d, 0.0])
        chlorides += [left, right]
        metals.append((left + right) / 2)
chlorides = np.mod(np.array(chlorides), rectangle)
metals = np.mod(np.array(metals), rectangle)
cl_tree = cKDTree(chlorides, boxsize=rectangle)
zr_tree = cKDTree(metals, boxsize=rectangle)
cl_distance = cl_tree.query(chlorides, k=2)[0][:, 1].min()
zr_distance = zr_tree.query(metals, k=2)[0][:, 1].min()
sigma_built = len(metals) / np.prod(rectangle)
assert cl_distance >= d - 1e-9
assert abs(zr_distance - d) < 1e-9
assert abs(sigma_built / sigma_max - 1) < 1e-10


# --- Finite square patches, disk centres within the closed square ---
def patch_points(side):
    found = []
    for row in range(int(side / row_step + 1e-9) + 1):
        start = (row % 2) * d / 2
        count = int(np.floor((side - start) / d + 1e-9)) + 1
        found += [(start + k * d, row * row_step) for k in range(count)]
    return np.array(found)


def patch_bound(side):
    return rho_max * (side + d) ** 2


for side in (10.0, 25.0, 60.0, 100.0, 400.0):
    assert len(patch_points(side)) <= patch_bound(side)
four_corners = np.array([(0, 0), (d, 0), (0, d), (d, d)])
assert cKDTree(four_corners).query(four_corners, k=2)[0][:, 1].min() >= d
assert rho_max * d**2 < len(four_corners) <= patch_bound(d)
patch_side = 100.0
patch_count = len(patch_points(patch_side))
large_count = len(patch_points(2000.0))
assert abs(large_count / 2000.0**2 / rho_max - 1) < 0.005


# --- Hydroxyl supply: maximize sigma under two linear limits ---
def zr_density_program(hydroxyl_density):
    answer = linprog([-1.0], A_ub=[[retained], [chlorides_released]],
                     b_ub=[1.0 / lattice_area, hydroxyl_density],
                     bounds=[(0, None)])
    assert answer.success
    return answer.x[0]


hydroxyl_low = 0.05
sigma_low = zr_density_program(hydroxyl_low)
for hydroxyl in (0.02, hydroxyl_low, 0.09, 0.10, 0.20):
    expected = 0.5 * min(rho_max, hydroxyl)
    assert abs(zr_density_program(hydroxyl) / expected - 1) < 1e-5

# --- Comparison estimates and sensitivity ---
sigma_square = 1.0 / (retained * area_per_disk(0.0, 1.0))
sigma_no_gaps = 1.0 / (retained * np.pi * (d / 2) ** 2)
assert sigma_square < sigma_max < sigma_no_gaps
d_larger = 3.6
sigma_larger = zr_density_formula(d_larger)
step = 1e-4
log_slope = (np.log(zr_density_formula(d * (1 + step)))
             - np.log(zr_density_formula(d * (1 - step)))) / (2 * step)
assert abs(log_slope + 2) < 1e-6

print(f"disk diameter d: {d:.2f} angstrom")
print(f"chlorides retained per Zr: {retained}")
print(f"minimum area per chloride: {1/rho_max:.4f} angstrom^2")
print(f"maximum chloride density: {rho_max:.5f} angstrom^-2")
print(f"minimum area per Zr: {1/sigma_max:.4f} angstrom^2")
print(f"maximum Zr density: {sigma_max:.5f} angstrom^-2")
print(f"maximum Zr density: {sigma_max*per_A2_to_per_nm2:.3f} nm^-2")
print(f"Zr density, lattice search: {sigma_lattice_search:.5f} angstrom^-2")
print(f"Zr density, built arrangement: {sigma_built:.5f} angstrom^-2")
print(f"shortest lateral Zr-Zr distance: {zr_distance:.3f} angstrom")
print(f"hydroxyl density required: {chlorides_released*sigma_max:.5f}"
      " angstrom^-2")
print(f"chosen low hydroxyl density: {hydroxyl_low:.3f} angstrom^-2")
print(f"maximum Zr density at low hydroxyl: {sigma_low:.5f} angstrom^-2")
print(f"random saturated packings tested: {len(random_densities)}")
print(f"their mean chloride density: {np.mean(random_densities):.4f}"
      " angstrom^-2")
print(f"their highest chloride density: {max(random_densities):.4f}"
      " angstrom^-2")
print(f"smallest Delaunay angle found: {smallest_angle:.2f} degrees")
print(f"largest Delaunay angle found: {largest_angle:.2f} degrees")
print(f"smallest Delaunay area found: {min(smallest_areas):.4f} angstrom^2")
print(f"lower bound on triangle area: {triangle_bound:.4f} angstrom^2")
print(f"patch side: {patch_side:.1f} angstrom")
print(f"chlorides placed in patch: {patch_count}")
print(f"upper bound for patch: {patch_bound(patch_side):.1f} chlorides")
print(f"Zr density, square packing: {sigma_square:.5f} angstrom^-2")
print(f"Zr density, gaps ignored: {sigma_no_gaps:.5f} angstrom^-2")
print(f"covered fraction at maximum: {rho_max*np.pi*d**2/4:.4f}")
print(f"larger diameter for comparison: {d_larger:.2f} angstrom")
print(f"maximum Zr density there: {sigma_larger:.5f} angstrom^-2")
print(f"relative change: {100*(sigma_larger/sigma_max-1):.2f} percent")
print(f"logarithmic slope d ln(sigma)/d ln(d): {log_slope:.4f}")
print("finished without a failed check")
```

It prints:

```
disk diameter d: 3.50 angstrom
chlorides retained per Zr: 2
minimum area per chloride: 10.6088 angstrom^2
maximum chloride density: 0.09426 angstrom^-2
minimum area per Zr: 21.2176 angstrom^2
maximum Zr density: 0.04713 angstrom^-2
maximum Zr density: 4.713 nm^-2
Zr density, lattice search: 0.04713 angstrom^-2
Zr density, built arrangement: 0.04713 angstrom^-2
shortest lateral Zr-Zr distance: 3.500 angstrom
hydroxyl density required: 0.09426 angstrom^-2
chosen low hydroxyl density: 0.050 angstrom^-2
maximum Zr density at low hydroxyl: 0.02500 angstrom^-2
random saturated packings tested: 6
their mean chloride density: 0.0559 angstrom^-2
their highest chloride density: 0.0569 angstrom^-2
smallest Delaunay angle found: 31.38 degrees
largest Delaunay angle found: 114.26 degrees
smallest Delaunay area found: 5.3566 angstrom^2
lower bound on triangle area: 5.3044 angstrom^2
patch side: 100.0 angstrom
chlorides placed in patch: 957
upper bound for patch: 1009.8 chlorides
Zr density, square packing: 0.04082 angstrom^-2
Zr density, gaps ignored: 0.05197 angstrom^-2
covered fraction at maximum: 0.9069
larger diameter for comparison: 3.60 angstrom
maximum Zr density there: 0.04455 angstrom^-2
relative change: -5.48 percent
logarithmic slope d ln(sigma)/d ln(d): -2.0000
finished without a failed check
```
